# Longitudinal piezoelectric response of a PZT-5H film clamped by its substrate: a numerical check

```python
"""Result under test: a piezoelectric film clamped in-plane by a rigid base has
d33_film = d33 - 2*d31*s13/(s11+s12), about 200 pm/V for bulk PZT-5H constants.
s: compliance at constant field (1e-12 m^2/N); d: piezoelectric coefficients
(pm/V); c: stiffness (1e12 N/m^2); e = d c (C/m^2). Axis 3 is the poling axis
and the film normal. Stress and strain use Voigt order 11,22,33,23,13,12.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Inputs: commonly tabulated room-temperature bulk constants of PZT-5H
s11, s12, s13, s33, s44 = 16.5, -4.78, -8.45, 20.7, 43.5
d31, d33, d15 = -274.0, 593.0, 741.0
relative_permittivity = 3400.0

# Inputs: round example parameters in SI units
film_thickness, voltage = 1.0e-6, 0.1
wafer_thickness, young, poisson = 500e-6, 150e9, 0.2
electrode_radius, chip_radius = 50e-6, 5e-3
rough_coercive_field, rough_breakdown_field = 0.8e6, 5.0e7
field = voltage / film_thickness

# Derived formulas
correction = 2 * d31 * s13 / (s11 + s12)
d33_film = d33 - correction
stress_per_field = -d31 / (s11 + s12)       # C/m^2, equal to Pa per V/m
stress = stress_per_field * field

# Full tensor calculation through the stiffness matrix
s = np.zeros((6, 6))
s[:3, :3] = [[s11, s12, s13], [s12, s11, s13], [s13, s13, s33]]
s[3, 3] = s[4, 4] = s44
s[5, 5] = 2 * (s11 - s12)
d = np.zeros((3, 6))
d[2, :3] = [d31, d31, d33]
d[0, 4] = d[1, 3] = d15
assert np.linalg.eigvalsh(s).min() > 0
c = np.linalg.inv(s)
e = d @ c
d33_stiffness = e[2, 2] / c[2, 2]
stress_stiffness = c[0, 2] * d33_stiffness - e[2, 0]
assert abs(d33_stiffness - d33_film) < 1e-8
assert abs(stress_stiffness - stress_per_field) < 1e-9
assert abs(d33_film - 200) < 5


def strip_coefficient(width_over_thickness, nx, nz):
    """Centre top displacement per volt of a strip bonded to a rigid base.

    Plane strain along the strip, imposed uniform field, bilinear finite elements.
    At width/thickness 1 the mesh used below gives a value about 1 pm/V low, and
    solving for the potential together with the strain would lower it by about 4.
    Half of the strip is meshed; the thickness is the unit of length.
    """
    hx, hz = width_over_thickness / (2 * nx), 1.0 / nz
    active = [0, 2, 4]
    c_plane, e_plane = c[np.ix_(active, active)], e[2, active]
    k_element, f_element = np.zeros((8, 8)), np.zeros(8)
    gauss = [(1 - 1 / np.sqrt(3)) / 2, (1 + 1 / np.sqrt(3)) / 2]
    for a in gauss:
        for b in gauss:
            dx = np.array([-(1 - b), 1 - b, b, -b]) / hx
            dz = np.array([-(1 - a), -a, a, 1 - a]) / hz
            strain = np.zeros((3, 8))
            strain[0, 0::2] = dx
            strain[1, 1::2] = dz
            strain[2, 0::2] = dz
            strain[2, 1::2] = dx
            k_element += strain.T @ c_plane @ strain * hx * hz / 4
            f_element += strain.T @ e_plane * hx * hz / 4
    size = 2 * (nx + 1) * (nz + 1)
    rows, cols, values, load = [], [], [], np.zeros(size)
    for i in range(nx):
        for j in range(nz):
            first = i * (nz + 1) + j
            nodes = np.array([first, first + nz + 1, first + nz + 2, first + 1])
            dof = np.column_stack([2 * nodes, 2 * nodes + 1]).ravel()
            rows.append(np.repeat(dof, 8))
            cols.append(np.tile(dof, 8))
            values.append(k_element.ravel())
            load[dof] += f_element
    stiffness = coo_matrix((np.concatenate(values),
                            (np.concatenate(rows), np.concatenate(cols))),
                           shape=(size, size)).tocsr()
    bottom = np.arange(nx + 1) * (nz + 1)
    symmetry = 2 * np.arange(nz + 1)
    fixed = np.unique(np.concatenate([2 * bottom, 2 * bottom + 1, symmetry]))
    free = np.setdiff1d(np.arange(size), fixed)
    displacement = np.zeros(size)
    displacement[free] = spsolve(stiffness[free][:, free].tocsc(), load[free])
    return displacement[2 * nz + 1]


strip_wide = strip_coefficient(20.0, 120, 12)
strip_square = strip_coefficient(1.0, 16, 32)
strip_narrow = strip_coefficient(0.05, 4, 100)
d33_one_direction = d33 - d31 * s13 / s11
assert abs(strip_wide / d33_film - 1) < 0.005
# The narrow strip keeps a small clamped zone at its base
assert abs(strip_narrow / d33_one_direction - 1) < 0.03
assert strip_wide < strip_square < strip_narrow

# Uncertainty from independent 5% standard errors in the five constants
relative_error = 0.05
spread_linear = relative_error * np.sqrt(
    d33**2 + correction**2 * (2 + (s11**2 + s12**2) / (s11 + s12)**2))
rng = np.random.default_rng(7)
factors = 1 + relative_error * rng.standard_normal((5, 200000))
sample = (d33 * factors[0] - 2 * d31 * factors[1] * s13 * factors[2]
          / (s11 * factors[3] + s12 * factors[4]))
spread_sampled = sample.std()
assert abs(spread_sampled / spread_linear - 1) < 0.05

# Half-space under tangential traction cos(x); unit wave number, z into solid.
# The Lame constant stays a plain symbol until the equations are solved.
x, z = sp.symbols("x z", real=True)
G, nu, lame = sp.symbols("G nu lame", positive=True)
A, B, C, D = sp.symbols("A B C D")
ux = (A + B * z) * sp.exp(-z) * sp.cos(x)
uz = (C + D * z) * sp.exp(-z) * sp.sin(x)
dilation = sp.diff(ux, x) + sp.diff(uz, z)
balance_x = ((lame + G) * sp.diff(dilation, x)
             + G * (sp.diff(ux, x, 2) + sp.diff(ux, z, 2)))
balance_z = ((lame + G) * sp.diff(dilation, z)
             + G * (sp.diff(uz, x, 2) + sp.diff(uz, z, 2)))
poly_x = sp.expand(sp.expand(balance_x.subs(x, 0)) * sp.exp(z))
poly_z = sp.expand(sp.expand(balance_z.subs(x, sp.pi / 2)) * sp.exp(z))
assert not poly_x.has(sp.exp) and not poly_z.has(sp.exp)
normal_stress = (lame * dilation + 2 * G * sp.diff(uz, z)).subs(z, 0)
shear_stress = (G * (sp.diff(ux, z) + sp.diff(uz, x))).subs(z, 0)
equations = [poly_x.coeff(z, 0), poly_x.coeff(z, 1),
             poly_z.coeff(z, 0), poly_z.coeff(z, 1),
             normal_stress.subs(x, sp.pi / 2), shear_stress.subs(x, 0) + 1]
solution = sp.solve(equations, [A, B, C, D], dict=True)[0]
for residual in (balance_x, balance_z, normal_stress, shear_stress + sp.cos(x)):
    assert sp.simplify(residual.subs(solution)) == 0
sinking_amplitude = solution[C].subs(lame, 2 * G * nu / (1 - 2 * nu))
young_symbol = 2 * G * (1 + nu)
slope_law = (1 - 2 * nu) * (1 + nu) / young_symbol
assert sp.simplify(sinking_amplitude - slope_law) == 0

# Surface sinking below a small electrode on a thick wafer, in the limit
# film thickness << electrode radius << wafer thickness (half-space)
sink_per_volt = ((1 - 2 * poisson) * (1 + poisson) / young
                 * stress_per_field * 1e12)
top_face_coefficient = d33_film - sink_per_volt
film_modulus = 1e12 / (s11 + s12)
edge_relaxation_scale = (correction * film_modulus * film_thickness
                         / (young * electrode_radius))

# Free two-layer plate: minimize the energy of many thin slices
wafer_modulus = young / (1 - poisson)
n_wafer, n_film = 4000, 40
z_wafer = ((np.arange(n_wafer) + 0.5) / n_wafer - 0.5) * wafer_thickness
z_film = (wafer_thickness / 2
          + (np.arange(n_film) + 0.5) / n_film * film_thickness)
heights = np.concatenate([z_wafer, z_film]) / wafer_thickness
weights = np.sqrt(np.concatenate([
    np.full(n_wafer, wafer_modulus * wafer_thickness / n_wafer),
    np.full(n_film, film_modulus * film_thickness / n_film)]))
free_strain = np.concatenate([np.zeros(n_wafer),
                              np.full(n_film, d31 * 1e-12 * field)])
matrix = np.column_stack([np.ones_like(heights), heights])
plate = np.linalg.lstsq(matrix * weights[:, None], free_strain * weights,
                        rcond=None)[0]
plate_curvature = abs(plate[1]) / wafer_thickness
plate_film_strain = np.mean(plate[0] + plate[1] * z_film / wafer_thickness)
thin_curvature = 6 * stress * film_thickness / (wafer_modulus * wafer_thickness**2)
thin_film_strain = -4 * stress * film_thickness / (wafer_modulus * wafer_thickness)
# Thin-film formulas omit terms of relative order film/wafer thickness
assert abs(plate_curvature / thin_curvature - 1) < 0.01
assert abs(plate_film_strain / thin_film_strain - 1) < 0.02
bow = thin_curvature * chip_radius**2 / 2
plate_relaxation = 2 * s13 * thin_film_strain * 1e12 / ((s11 + s12) * field)

# Upper bound on the electrostatic strain relative to the clamped piezoelectric
# strain: free compliance and permittivity, without the factor 1/2
electrostatic_ratio = (s33 * 1e-12 * relative_permittivity * epsilon_0 * field**2
                       / (d33_film * 1e-12 * field))
assert electrostatic_ratio < 0.01
thickness_change = d33_film * 1e-12 * voltage

print(f"Input s11, s12, s13: {s11}, {s12}, {s13} 1e-12 m^2/N")
print(f"Input s33, s44: {s33}, {s44} 1e-12 m^2/N")
print(f"Input d31, d33, d15: {d31:.0f}, {d33:.0f}, {d15:.0f} pm/V")
print(f"Input relative permittivity (free): {relative_permittivity:.0f}")
print(f"s11 + s12: {s11 + s12:.2f} 1e-12 m^2/N")
print(f"Poisson correction: {correction:.1f} pm/V")
print(f"Clamped coefficient, formula: {d33_film:.1f} pm/V")
print(f"Clamped / free coefficient: {d33_film / d33:.3f}")
print(f"Stiffness c33: {c[2, 2] * 1e3:.1f} GPa")
print(f"Piezoelectric e33: {e[2, 2]:.2f} C/m^2")
print(f"Clamped coefficient, e33/c33: {d33_stiffness:.1f} pm/V")
print(f"Wrong sign of correction would give: {d33 + correction:.1f} pm/V")
print(f"Strip width/thickness 20, centre: {strip_wide:.1f} pm/V")
print(f"Strip width/thickness 1, centre: {strip_square:.1f} pm/V")
print(f"Strip width/thickness 0.05, centre: {strip_narrow:.1f} pm/V")
print(f"One in-plane direction held, formula: {d33_one_direction:.1f} pm/V")
print(f"Assumed standard error of each constant: {100 * relative_error:.0f} %")
print(f"Resulting spread, linear: {spread_linear:.0f} pm/V")
print(f"Resulting spread, sampled: {spread_sampled:.0f} pm/V")
print(f"Film thickness: {film_thickness * 1e9:.0f} nm")
print(f"Voltage: {voltage:.1f} V")
print(f"Field: {field * 1e-8:.4f} MV/cm")
print(f"In-plane stress per field: {stress_per_field:.2f} C/m^2")
print(f"In-plane tensile stress: {stress * 1e-6:.2f} MPa")
print(f"Free thickness change: {d33 * voltage * 1e-3:.4f} nm")
print(f"Clamped thickness change: {thickness_change * 1e9:.4f} nm")
print(f"Wafer Young modulus: {young * 1e-9:.0f} GPa")
print(f"Wafer Poisson ratio: {poisson:.1f}")
print(f"Wafer thickness: {wafer_thickness * 1e6:.0f} um")
print(f"Small electrode radius: {electrode_radius * 1e6:.0f} um")
print(f"Surface sinking under electrode: {sink_per_volt:.1f} pm/V")
print(f"Top-face motion, small-electrode limit: {top_face_coefficient:.1f} pm/V")
print(f"Edge relaxation, order of size: {edge_relaxation_scale:.1f} pm/V")
print(f"Free chip radius: {chip_radius * 1e3:.0f} mm")
print(f"Wafer biaxial modulus: {wafer_modulus * 1e-9:.1f} GPa")
print(f"Chip curvature, thin-film formula: {thin_curvature:.3e} 1/m")
print(f"Chip curvature, sliced plate: {plate_curvature:.3e} 1/m")
print(f"Film strain, thin-film formula: {thin_film_strain:.3e}")
print(f"Film strain, sliced plate: {plate_film_strain:.3e}")
print(f"Chip bow, centre to edge: {bow * 1e9:.2f} nm")
print(f"Bow / clamped thickness change: {bow / thickness_change:.0f}")
print(f"Coefficient gained by plate relaxation: {plate_relaxation:.2f} pm/V")
print(f"Electrostatic / piezoelectric strain, upper bound: {electrostatic_ratio:.1e}")
print(f"Rough coercive field, input: {rough_coercive_field * 1e-8:.3f} MV/cm")
print(f"Field / rough coercive field: {field / rough_coercive_field:.3f}")
print(f"Rough breakdown field, input: {rough_breakdown_field * 1e-8:.1f} MV/cm")
print(f"Field / rough breakdown field: {field / rough_breakdown_field:.4f}")
print("every check passed")
```

Output:

```
Input s11, s12, s13: 16.5, -4.78, -8.45 1e-12 m^2/N
Input s33, s44: 20.7, 43.5 1e-12 m^2/N
Input d31, d33, d15: -274, 593, 741 pm/V
Input relative permittivity (free): 3400
s11 + s12: 11.72 1e-12 m^2/N
Poisson correction: 395.1 pm/V
Clamped coefficient, formula: 197.9 pm/V
Clamped / free coefficient: 0.334
Stiffness c33: 117.4 GPa
Piezoelectric e33: 23.24 C/m^2
Clamped coefficient, e33/c33: 197.9 pm/V
Wrong sign of correction would give: 988.1 pm/V
Strip width/thickness 20, centre: 198.0 pm/V
Strip width/thickness 1, centre: 415.3 pm/V
Strip width/thickness 0.05, centre: 450.6 pm/V
One in-plane direction held, formula: 452.7 pm/V
Assumed standard error of each constant: 5 %
Resulting spread, linear: 50 pm/V
Resulting spread, sampled: 50 pm/V
Film thickness: 1000 nm
Voltage: 0.1 V
Field: 0.0010 MV/cm
In-plane stress per field: 23.38 C/m^2
In-plane tensile stress: 2.34 MPa
Free thickness change: 0.0593 nm
Clamped thickness change: 0.0198 nm
Wafer Young modulus: 150 GPa
Wafer Poisson ratio: 0.2
Wafer thickness: 500 um
Small electrode radius: 50 um
Surface sinking under electrode: 112.2 pm/V
Top-face motion, small-electrode limit: 85.7 pm/V
Edge relaxation, order of size: 4.5 pm/V
Free chip radius: 5 mm
Wafer biaxial modulus: 187.5 GPa
Chip curvature, thin-film formula: 2.992e-04 1/m
Chip curvature, sliced plate: 2.988e-04 1/m
Film strain, thin-film formula: -9.975e-08
Film strain, sliced plate: -9.969e-08
Chip bow, centre to edge: 3.74 nm
Bow / clamped thickness change: 189
Coefficient gained by plate relaxation: 1.44 pm/V
Electrostatic / piezoelectric strain, upper bound: 3.1e-04
Rough coercive field, input: 0.008 MV/cm
Field / rough coercive field: 0.125
Rough breakdown field, input: 0.5 MV/cm
Field / rough breakdown field: 0.0020
every check passed
```
